**Numerical test of the mean pore chord, 4 × porosity / specific surface**

The program tests the law $\ell=4\phi/s$, where $\ell$ is the mean pore chord on isotropic random lines, $\phi$ the pore volume and $s$ the wall area, both per total volume. In a periodic medium of overlapping spherical pores it measures $\phi$, $s$ and the chords by separate random samplings. It asserts that the number of chords per line length agrees with $s/4$ within 4% and the mean chord with $4\phi/s$ within 3%; the output shows 0.1909 against 0.1923 cube edges. Random lines through single spheroids test the law for flattened pores, together with the factors for chords across and in the plane of a shrunken film. The chord-to-diameter ratios of the sphere and the long cylinder are asserted as well. For $\phi=0.30$ and $s=749\ \mathrm{m^2/cm^3}$ the program prints a mean chord of 1.602 nm. It also prints how this value responds to the choice of reference volume, film shrinkage, the size of an adsorbed probe molecule and an error in porosity.

## Numerical verification

```python
# Result under test: mean pore chord = 4 * porosity / specific_surface.
# porosity: pore volume per total volume.
# specific_surface: pore-wall area per total volume.
# Chord: unbroken piece of a random straight line inside pore space,
# each chord counted once; lines are uniform in position and isotropic.
import numpy as np
from scipy.integrate import quad
from scipy.constants import nano, centi

rng = np.random.default_rng(12345)


def random_directions(count):
    vectors = rng.normal(size=(count, 3))
    return vectors / np.linalg.norm(vectors, axis=1)[:, None]


# --- Random medium: overlapping spherical pores in a periodic unit cube ---
sphere_count, sphere_radius = 49, 0.12
centres = rng.random((sphere_count, 3))


def inside_pores(points, owner=None):
    """True where a point lies in a sphere other than its own."""
    inside = np.zeros(len(points), dtype=bool)
    for j, centre in enumerate(centres):
        shift = points - centre
        shift -= np.round(shift)
        hit = np.sum(shift**2, axis=1) < sphere_radius**2
        if owner is not None:
            hit &= owner != j
        inside |= hit
    return inside


medium_porosity = inside_pores(rng.random((300000, 3))).mean()

owner = np.repeat(np.arange(sphere_count), 4000)
wall_points = centres[owner] + sphere_radius * random_directions(len(owner))
exposed = 1 - inside_pores(wall_points, owner).mean()
medium_surface = exposed * sphere_count * 4 * np.pi * sphere_radius**2

# Chords that start in the first unit of each line are followed to their end.
offsets = np.array(np.meshgrid(*[np.arange(-3, 4)] * 3)).reshape(3, -1).T
images = (centres[None, :, :] + offsets[:, None, :]).reshape(-1, 3)
line_count = 8000
chord_list = []
for origin, direction in zip(rng.random((line_count, 3)),
                             random_directions(line_count)):
    relative = images - origin
    along = relative @ direction
    half_squared = (sphere_radius**2 + along**2
                    - np.einsum("ij,ij->i", relative, relative))
    hit = half_squared > 0
    half = np.sqrt(half_squared[hit])
    entry, leave = along[hit] - half, along[hit] + half
    order = np.argsort(entry)
    entry, reach = entry[order], np.maximum.accumulate(leave[order])
    first = np.flatnonzero(np.r_[True, entry[1:] > reach[:-1]])
    starts = entry[first]
    ends = reach[np.r_[first[1:] - 1, len(reach) - 1]]
    chosen = (starts >= 0) & (starts < 1)
    chord_list.append((ends - starts)[chosen])
medium_chords = np.concatenate(chord_list)
chord_rate = len(medium_chords) / line_count
medium_mean = medium_chords.mean()
medium_formula = 4 * medium_porosity / medium_surface

assert medium_chords.max() < 1.8  # all chords end within the image range
# Tolerances cover sampling noise of roughly one percent.
assert abs(chord_rate / (medium_surface / 4) - 1) < 0.04
assert abs(medium_mean / medium_formula - 1) < 0.03

# Mean projection of a unit normal on isotropic directions.
mean_projection = quad(lambda t: abs(np.cos(t)) * np.sin(t) / 2,
                       0, np.pi, points=[np.pi / 2])[0]
sampled_projection = np.abs(random_directions(400000)[:, 2]).mean()
assert abs(mean_projection - 0.5) < 1e-10
assert abs(sampled_projection - mean_projection) < 0.003


# --- Single pores: spheroid with equatorial radius a, polar radius q*a ---
def spheroid_area(a, q):
    integral = quad(lambda t: np.sin(t) * np.sqrt(
        np.cos(t)**2 + q**2 * np.sin(t)**2), 0, np.pi)[0]
    return 2 * np.pi * a**2 * integral


def spheroid_mean_chord(q, directions):
    """Random lines through a spheroid of equatorial radius 1, q <= 1."""
    count = len(directions)
    e1 = np.cross(directions, random_directions(count))
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(directions, e1)
    r, angle = np.sqrt(rng.random(count)), 2 * np.pi * rng.random(count)
    points = (r * np.cos(angle))[:, None] * e1
    points += (r * np.sin(angle))[:, None] * e2
    scale = np.array([1, 1, 1 / q])
    p, v = points * scale, directions * scale
    vv, pv = np.sum(v * v, axis=1), np.sum(p * v, axis=1)
    root = pv**2 - vv * (np.sum(p * p, axis=1) - 1)
    hit = root > 0
    return np.mean(2 * np.sqrt(root[hit]) / vv[hit])


def area_factor(q):
    return quad(lambda m: np.sqrt(q**2 + (1 - q**2) * m**2), 0, 1)[0]


samples = 300000
for q in (1.0, 0.85, 0.5):
    volume = 4 * np.pi * q / 3
    law = 4 * volume / spheroid_area(1, q)
    isotropic = spheroid_mean_chord(q, random_directions(samples))
    across = spheroid_mean_chord(q, np.tile([0., 0., 1.], (samples, 1)))
    in_plane = spheroid_mean_chord(q, np.tile([1., 0., 0.], (samples, 1)))
    assert abs(isotropic / law - 1) < 0.01
    assert abs(across / isotropic / area_factor(q) - 1) < 0.01
    assert abs(in_plane / isotropic / (area_factor(q) / q) - 1) < 0.01
    if q == 1.0:
        sphere_ratio = isotropic / 2  # mean chord / diameter
        assert abs(sphere_ratio - 2 / 3) < 0.005
    if q == 0.5:
        flat_sampled, flat_law = isotropic, law

# Long cylinder of diameter 1: chord totals and hit totals by quadrature.
# A line at angle t to the axis sees projected area proportional to sin(t).
disc_chords = quad(lambda b: 2 * np.sqrt(0.25 - b**2), -0.5, 0.5)[0]
length_total = disc_chords * quad(np.sin, 0, np.pi)[0]
hit_total = quad(lambda t: np.sin(t)**2, 0, np.pi)[0]
cylinder_ratio = length_total / hit_total
assert abs(cylinder_ratio - 1) < 1e-7

# --- Worked example: rough parameters of a porous organosilicate film ---
porosity = 0.30
surface_m2_cm3 = 749.0
per_nm = nano / centi**3  # converts m2/cm3 to 1/nm
surface_nm = surface_m2_cm3 * per_nm
chord = 4 * porosity / surface_nm
assert abs(chord - 1.60) < 0.005
sphere_diameter = 1.5 * chord
cylinder_diameter = chord
solid_basis_surface = surface_nm * (1 - porosity)
solid_basis_chord = 4 * porosity / solid_basis_surface

shrink = 0.85
chord_across = area_factor(shrink) * chord
chord_in_plane = chord_across / shrink

probe = 0.4
apparent_ratio = (spheroid_area((sphere_diameter - probe) / 2, 1)
                  / spheroid_area(sphere_diameter / 2, 1))
assert abs(apparent_ratio - (1 - probe / sphere_diameter)**2) < 1e-10
apparent_surface = surface_m2_cm3 * apparent_ratio
false_chord = 4 * porosity / (apparent_surface * per_nm)

porosity_error = 0.02
chord_error = 4 * porosity_error / surface_nm

print("TEST MEDIUM (lengths in cube edges)")
print(f"porosity from points: {medium_porosity:.4f}")
print(f"wall area per volume: {medium_surface:.3f} per edge")
print(f"chords traced: {len(medium_chords)}")
print(f"chords per line length: {chord_rate:.3f} per edge")
print(f"wall area per volume / 4: {medium_surface / 4:.3f} per edge")
print(f"mean traced chord: {medium_mean:.4f} edge")
print(f"4 porosity / surface: {medium_formula:.4f} edge")
print(f"mean |n.u|, quadrature: {mean_projection:.4f}")
print("SINGLE PORES")
print(f"flat spheroid q=0.5, sampled chord: {flat_sampled:.4f} radius")
print(f"flat spheroid q=0.5, 4V/S: {flat_law:.4f} radius")
print(f"sphere, sampled chord/diameter: {sphere_ratio:.4f}")
print(f"cylinder, chord/diameter: {cylinder_ratio:.4f}")
print("WORKED EXAMPLE")
print(f"porosity: {porosity:.2f}")
print(f"specific surface: {surface_m2_cm3:.0f} m2/cm3")
print(f"specific surface: {surface_nm:.3f} 1/nm")
print(f"chords per line length: {surface_nm / 4:.5f} 1/nm")
print(f"mean pore chord: {chord:.3f} nm")
print(f"equivalent sphere diameter: {sphere_diameter:.2f} nm")
print(f"equivalent cylinder diameter: {cylinder_diameter:.2f} nm")
print(f"chord if area is per solid volume: {solid_basis_chord:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"thickness fraction after shrinkage: {shrink:.2f}")
print(f"area factor A: {area_factor(shrink):.4f}")
print(f"mean chord across film: {chord_across:.2f} nm")
print(f"mean chord in plane: {chord_in_plane:.2f} nm")
print(f"change across film: {100 * (chord_across / chord - 1):.1f} %")
print(f"change in plane: {100 * (chord_in_plane / chord - 1):.1f} %")
print(f"probe diameter: {probe:.1f} nm")
print(f"apparent/true area, sphere: {apparent_ratio:.3f}")
print(f"apparent surface: {apparent_surface:.0f} m2/cm3")
print(f"false chord from apparent area: {false_chord:.2f} nm")
print(f"false chord excess: {100 * (false_chord / chord - 1):.0f} %")
print(f"porosity error: {porosity_error:.2f}")
print(f"resulting chord error: {chord_error:.2f} nm")
print("OK")
```

Printed output:

```
TEST MEDIUM (lengths in cube edges)
porosity from points: 0.3010
wall area per volume: 6.262 per edge
chords traced: 12556
chords per line length: 1.569 per edge
wall area per volume / 4: 1.566 per edge
mean traced chord: 0.1909 edge
4 porosity / surface: 0.1923 edge
mean |n.u|, quadrature: 0.5000
SINGLE PORES
flat spheroid q=0.5, sampled chord: 0.9649 radius
flat spheroid q=0.5, 4V/S: 0.9661 radius
sphere, sampled chord/diameter: 0.6672
cylinder, chord/diameter: 1.0000
WORKED EXAMPLE
porosity: 0.30
specific surface: 749 m2/cm3
specific surface: 0.749 1/nm
chords per line length: 0.18725 1/nm
mean pore chord: 1.602 nm
equivalent sphere diameter: 2.40 nm
equivalent cylinder diameter: 1.60 nm
chord if area is per solid volume: 2.29 nm
NEGLECTED EFFECTS
thickness fraction after shrinkage: 0.85
area factor A: 0.9016
mean chord across film: 1.44 nm
mean chord in plane: 1.70 nm
change across film: -9.8 %
change in plane: 6.1 %
probe diameter: 0.4 nm
apparent/true area, sphere: 0.695
apparent surface: 520 m2/cm3
false chord from apparent area: 2.31 nm
false chord excess: 44 %
porosity error: 0.02
resulting chord error: 0.11 nm
OK
```
